# Ninety-degree polarization rotation versus reversal through zero in a quartic energy: verification in Python

```python
"""
Result under test: for the energy density
    f = alpha (Px^2 + Py^2) + beta (Px^4 + Py^4) + gamma Px^2 Py^2
with alpha < 0, beta > 0, gamma > 2 beta, the minima lie on the axes and
    barrier through P = 0      : u0  = alpha^2 / (4 beta)
    barrier of 90-deg rotation : u90 = u0 (gamma - 2 beta)/(gamma + 2 beta) < u0.
Px, Py: polarization components; P0: polarization of a minimum.
The lowest pass between two states is found by a search over a grid of
polarizations, which makes no use of the saddle-point formula.
"""
import heapq
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar


def energy(px, py, alpha, beta, gamma):
    return (alpha * (px**2 + py**2) + beta * (px**4 + py**4)
            + gamma * px**2 * py**2)


def curvatures(func, px, py, h):
    """Eigenvalues (ascending) of the finite-difference Hessian."""
    mid = func(px, py)
    fxx = (func(px + h, py) - 2 * mid + func(px - h, py)) / h**2
    fyy = (func(px, py + h) - 2 * mid + func(px, py - h)) / h**2
    fxy = (func(px + h, py + h) - func(px + h, py - h)
           - func(px - h, py + h) + func(px - h, py - h)) / (4 * h**2)
    return np.linalg.eigvalsh([[fxx, fxy], [fxy, fyy]])


def lowest_pass(grid_energy, start, goal):
    """Smallest possible highest energy on a grid path from start to goal."""
    table = grid_energy.tolist()
    n = len(table)
    seen = [[False] * n for _ in range(n)]
    heap = [(table[start[0]][start[1]], start[0], start[1])]
    while heap:
        top, i, j = heapq.heappop(heap)
        if seen[i][j]:
            continue
        seen[i][j] = True
        if (i, j) == goal:
            return top
        for k, m in ((i + 1, j), (i - 1, j), (i, j + 1), (i, j - 1)):
            if 0 <= k < n and 0 <= m < n and not seen[k][m]:
                heapq.heappush(heap, (max(top, table[k][m]), k, m))
    raise RuntimeError("goal not reached")


# reduced grid p = P/P0; the axis minima fall exactly on grid nodes
axis = np.linspace(-1.25, 1.25, 201)
gx, gy = np.meshgrid(axis, axis, indexing="ij")
ZERO, PLUS, MINUS = 100, 180, 20


def limiting_field(alpha, beta, gamma):
    """Derived opposing field at which the +x state loses stability."""
    if gamma < 6 * beta:
        p = np.sqrt(-alpha / gamma)
        return 2 * abs(alpha) * p * (1 - 2 * beta / gamma)
    return lengthwise_field(alpha, beta)


def lengthwise_field(alpha, beta):
    return 4 * abs(alpha) * np.sqrt(-alpha / (2 * beta)) / (3 * np.sqrt(3))


# ---------- inputs of the worked example (rough hafnia-like regime) ----------
ev_nm3 = const.e / 1e-27              # J/m^3 in one eV/nm^3
P0_ex = 0.50                          # C/m^2
u0_ex = 2.0 * ev_nm3                  # J/m^3
coupling = 3.0                        # gamma/beta, a model choice
alpha_ex = -2 * u0_ex / P0_ex**2
beta_ex = u0_ex / P0_ex**4
gamma_ex = coupling * beta_ex

# ---------- tests of the derived formulas ----------
cases = [(-1.0, 0.5, 1.1), (-0.7, 0.4, 2.0), (-0.7, 0.4, 2.8),
         (-1.5, 0.3, 3.6), (alpha_ex, beta_ex, gamma_ex)]
worst_pass_error = 0.0
for alpha, beta, gamma in cases:
    def f(px, py):
        return energy(px, py, alpha, beta, gamma)

    scale = np.sqrt(-alpha / beta)
    found = minimize_scalar(lambda p: f(p * scale, 0.0), bounds=(0, 2),
                            method="bounded", options={"xatol": 1e-9})
    P0 = found.x * scale
    assert abs(P0 / np.sqrt(-alpha / (2 * beta)) - 1) < 1e-5
    line = np.linspace(-P0, P0, 2001)
    u0 = f(line, 0.0).max() - f(P0, 0.0)
    assert abs(u0 / (alpha**2 / (4 * beta)) - 1) < 1e-8
    ratio = (gamma - 2 * beta) / (gamma + 2 * beta)

    # lowest passes for a quarter turn and for full reversal
    surface = f(gx * P0, gy * P0)
    start = (PLUS, ZERO)
    for goal in ((ZERO, PLUS), (MINUS, ZERO)):
        barrier = (lowest_pass(surface, start, goal) - surface[start]) / u0
        worst_pass_error = max(worst_pass_error, abs(barrier - ratio))
        assert abs(barrier - ratio) < 1e-3      # grid spacing error
        assert barrier < 1

    # character of the stationary points
    h = 1e-3 * P0
    s = -alpha / (2 * beta + gamma)
    diag = minimize_scalar(lambda p: f(p * P0, p * P0), bounds=(0, 1.2),
                           method="bounded", options={"xatol": 1e-9})
    assert abs((diag.x * P0)**2 / s - 1) < 1e-5
    size = abs(alpha)
    at_saddle = curvatures(f, diag.x * P0, diag.x * P0, h) / size
    expected = np.array([4 * s * (2 * beta - gamma), 4 * size]) / size
    assert np.allclose(at_saddle, expected, atol=1e-3)
    assert at_saddle[0] < 0 < at_saddle[1]
    assert np.allclose(curvatures(f, 0, 0, h) / size, [-2, -2], atol=1e-3)
    at_min = curvatures(f, P0, 0, h) / size
    assert np.allclose(at_min, sorted([4, gamma / beta - 2]), atol=1e-3)

    # relaxed valley: energy at each angle, rising up to 45 degrees
    valley = []
    for angle in np.linspace(0, np.pi / 4, 12):
        cut = minimize_scalar(
            lambda p: f(p * P0 * np.cos(angle), p * P0 * np.sin(angle)),
            bounds=(0, 1.5), method="bounded", options={"xatol": 1e-9})
        b = beta + (gamma - 2 * beta) * np.sin(2 * angle)**2 / 4
        assert abs(cut.fun / (-alpha**2 / (4 * b)) - 1) < 1e-7
        valley.append(cut.fun)
    assert np.all(np.diff(valley) > 0)

    # rotation at fixed length
    turn = np.linspace(0, np.pi / 2, 2001)
    rigid = (f(P0 * np.cos(turn), P0 * np.sin(turn)).max() - f(P0, 0)) / u0
    assert abs(rigid - (gamma - 2 * beta) / (4 * beta)) < 1e-5
    assert (rigid < 1) == (gamma < 6 * beta)

    # loss of stability of the +x state in an opposing field
    p_lost = brentq(lambda p: curvatures(f, p * P0, 0, h)[0] / size, 0.3, 1)
    field = -(f(p_lost * P0 + h, 0) - f(p_lost * P0 - h, 0)) / (2 * h)
    assert abs(field / limiting_field(alpha, beta, gamma) - 1) < 1e-4

# with gamma < 2 beta the axis states are no longer the minima
lost = energy(gx, gy, -2.0, 1.0, 1.5)
i_min, j_min = np.unravel_index(np.argmin(lost), lost.shape)
assert abs(abs(axis[i_min]) - abs(axis[j_min])) < 0.02
assert curvatures(lambda x, y: energy(x, y, -2, 1, 1.5), 1, 0, 1e-3)[0] < 0

# ---------- worked example ----------
saddle_square = -alpha_ex / (2 * beta_ex + gamma_ex)
saddle_component = np.sqrt(saddle_square)
u90_ex = (energy(saddle_component, saddle_component,
                 alpha_ex, beta_ex, gamma_ex)
          - energy(P0_ex, 0, alpha_ex, beta_ex, gamma_ex))
rigid_ex = (energy(P0_ex / np.sqrt(2), P0_ex / np.sqrt(2),
                   alpha_ex, beta_ex, gamma_ex)
            - energy(P0_ex, 0, alpha_ex, beta_ex, gamma_ex))
E_turn = limiting_field(alpha_ex, beta_ex, gamma_ex)
E_straight = lengthwise_field(alpha_ex, beta_ex)

# ---------- sizes of neglected effects, from rough inputs ----------
breakdown = 4e8                       # V/m
temperature = 358.0                   # K
grain_edge = 10.0                     # nm
attempt_rate = 1e12                   # 1/s
cell_volume = 0.13                    # nm^3
shear_modulus = 80e9                  # Pa
edge_differences = (0.01, 0.04)       # relative difference of cell edges
thickness, screening = 10e-9, 0.02e-9  # m

kT = const.k * temperature / const.e  # eV
u0_ev, u90_ev = u0_ex / ev_nm3, u90_ex / ev_nm3
one_second = kT * np.log(attempt_rate * 1.0)

base = energy(gx * P0_ex, gy * P0_ex, alpha_ex, beta_ex, gamma_ex)


def reversal_barriers(extra):
    """Lowest and straight reversal barriers (eV/nm^3) with added energy."""
    total = base + extra
    i0 = ZERO + 1 + int(np.argmin(total[ZERO + 1:, ZERO]))
    start, goal = (i0, ZERO), (2 * ZERO - i0, ZERO)
    low = lowest_pass(total, start, goal) - total[start]
    straight = total[goal[0]:i0 + 1, ZERO].max() - total[start]
    return low / ev_nm3, straight / ev_nm3


clamped = []
for delta in edge_differences:
    strain_x = 0.5 * delta * (gx**2 - gy**2 - 1)
    strain_y = -strain_x
    elastic = shear_modulus * (strain_x**2 + strain_y**2)
    clamped.append((delta, elastic[ZERO, PLUS] / ev_nm3,
                    *reversal_barriers(elastic)))
depol_factor = screening / (2 * const.epsilon_0 * (thickness + screening))
depol = depol_factor * (gx * P0_ex)**2
depol_low, depol_straight = reversal_barriers(depol)
assert all(row[2] < row[3] for row in clamped)
assert depol_low < depol_straight

# ---------- output ----------
print("INPUTS (rough hafnia-like regime; gamma/beta is a model choice)")
print(f"P0 = {P0_ex * 100:.1f} uC/cm2")
print(f"barrier through zero u0 = {u0_ev:.2f} eV/nm3")
print(f"gamma/beta = {coupling:.1f}")
print("COEFFICIENTS")
print(f"alpha = {alpha_ex:.3e} J m/C^2")
print(f"beta = {beta_ex:.3e} J m^5/C^4")
print(f"gamma = {gamma_ex:.3e} J m^5/C^4")
print("RESULTS")
print(f"saddle: each component = {saddle_component * 100:.1f} uC/cm2")
print(f"saddle: length of P = {saddle_component * 2**0.5 * 100:.1f} uC/cm2")
print(f"90-degree barrier u90 = {u90_ev:.3f} eV/nm3")
print(f"u0 converted = {u0_ex / 1e6:.1f} MJ/m3")
print(f"u90 converted = {u90_ex / 1e6:.1f} MJ/m3")
print(f"ratio u90/u0 = {u90_ex / u0_ex:.3f}")
print(f"fixed-length rotation barrier = {rigid_ex / ev_nm3:.3f} eV/nm3")
print(f"largest grid-search error in u90/u0 = {worst_pass_error:.1e}")
print("FIELDS FOR UNIFORM SWITCHING (field exactly opposite to P)")
print(f"sideways instability = {E_turn / 1e8:.2f} MV/cm")
print(f"lengthwise instability = {E_straight / 1e8:.2f} MV/cm")
print(f"breakdown field (rough input) = {breakdown / 1e8:.1f} MV/cm")
print(f"sideways instability / breakdown = {E_turn / breakdown:.2f}")
print(f"lengthwise instability / breakdown = {E_straight / breakdown:.2f}")
print("TEMPERATURE")
print(f"temperature of use = {temperature:.0f} K, kT = {kT:.4f} eV")
print(f"grain edge (rough input) = {grain_edge:.0f} nm")
print(f"grain barrier, rotation = {u90_ev * grain_edge**3 / kT:.2e} kT")
print(f"grain barrier, through zero = {u0_ev * grain_edge**3 / kT:.2e} kT")
print(f"attempt rate (rough input) = {attempt_rate:.0e} 1/s")
print(f"volume switching in 1 s, rotation = {one_second / u90_ev:.2f} nm3")
print(f"volume switching in 1 s, zero = {one_second / u0_ev:.2f} nm3")
print("CLAMPED STRAIN")
print(f"shear modulus (rough input) = {shear_modulus / 1e9:.0f} GPa")
for delta, end_cost, low, straight in clamped:
    print(f"cell-edge difference (rough input) = {delta * 100:.0f} %")
    print(f"  elastic cost at Py = P0: {end_cost:.2f} eV/nm3")
    print(f"  reversal barrier, lowest path: {low:.2f} eV/nm3")
    print(f"  reversal barrier, through zero: {straight:.2f} eV/nm3")
print("IMPERFECT SCREENING (x normal to film)")
print(f"film thickness = {thickness * 1e9:.0f} nm")
print(f"effective screening length (rough) = {screening * 1e9:.2f} nm")
print(f"energy at Px = P0: {depol[PLUS, ZERO] / ev_nm3:.2f} eV/nm3")
print(f"reversal barrier, lowest path: {depol_low:.2f} eV/nm3")
print(f"reversal barrier, through zero: {depol_straight:.2f} eV/nm3")
print("OTHER LATTICE MODES")
print(f"lowering of P = 0 to the saddle energy: {u0_ev - u90_ev:.2f} eV/nm3")
print(f"cell volume (rough input) = {cell_volume:.2f} nm3")
print(f"same lowering per cell = {(u0_ev - u90_ev) * cell_volume:.2f} eV")
print("checks complete")
```

Output:

```
INPUTS (rough hafnia-like regime; gamma/beta is a model choice)
P0 = 50.0 uC/cm2
barrier through zero u0 = 2.00 eV/nm3
gamma/beta = 3.0
COEFFICIENTS
alpha = -2.563e+09 J m/C^2
beta = 5.127e+09 J m^5/C^4
gamma = 1.538e+10 J m^5/C^4
RESULTS
saddle: each component = 31.6 uC/cm2
saddle: length of P = 44.7 uC/cm2
90-degree barrier u90 = 0.400 eV/nm3
u0 converted = 320.4 MJ/m3
u90 converted = 64.1 MJ/m3
ratio u90/u0 = 0.200
fixed-length rotation barrier = 0.500 eV/nm3
largest grid-search error in u90/u0 = 2.1e-04
FIELDS FOR UNIFORM SWITCHING (field exactly opposite to P)
sideways instability = 6.98 MV/cm
lengthwise instability = 9.87 MV/cm
breakdown field (rough input) = 4.0 MV/cm
sideways instability / breakdown = 1.74
lengthwise instability / breakdown = 2.47
TEMPERATURE
temperature of use = 358 K, kT = 0.0309 eV
grain edge (rough input) = 10 nm
grain barrier, rotation = 1.30e+04 kT
grain barrier, through zero = 6.48e+04 kT
attempt rate (rough input) = 1e+12 1/s
volume switching in 1 s, rotation = 2.13 nm3
volume switching in 1 s, zero = 0.43 nm3
CLAMPED STRAIN
shear modulus (rough input) = 80 GPa
cell-edge difference (rough input) = 1 %
  elastic cost at Py = P0: 0.10 eV/nm3
  reversal barrier, lowest path: 0.43 eV/nm3
  reversal barrier, through zero: 2.02 eV/nm3
cell-edge difference (rough input) = 4 %
  elastic cost at Py = P0: 1.60 eV/nm3
  reversal barrier, lowest path: 1.33 eV/nm3
  reversal barrier, through zero: 2.40 eV/nm3
IMPERFECT SCREENING (x normal to film)
film thickness = 10 nm
effective screening length (rough) = 0.02 nm
energy at Px = P0: 0.18 eV/nm3
reversal barrier, lowest path: 0.30 eV/nm3
reversal barrier, through zero: 1.83 eV/nm3
OTHER LATTICE MODES
lowering of P = 0 to the saddle energy: 1.60 eV/nm3
cell volume (rough input) = 0.13 nm3
same lowering per cell = 0.21 eV
checks complete
```
